# Inverted temperature gradient between an evaporating and a condensing film

**Claim.** Monatomic vapour flows from a hot film to a parallel cold film of the same substance. Each film condenses every atom that strikes it. With the closure below, the vapour temperature *rises* from the hot side to the cold side when

$$\frac{L}{kT_0}>\beta^*=\frac94+\frac8\pi ,$$

which is 4.80. $L$ is the latent heat per atom and $T_0$ the mean film temperature.

## 1. Premises and conventions

- Films at $x=0$ (hot) and $x=d$ (cold), at temperatures $T_0(1\pm\theta/2)$ with $0<\theta\ll1$. Steady, one-dimensional, first order in $\theta$ at fixed $d/\Lambda$ ($\Lambda$ is defined below).
- Ideal monatomic vapour, atomic mass $m$, no other gas.
- Unit evaporation coefficient: a film at $T_s$ emits the outgoing half of a resting Maxwellian with temperature $T_s$ and saturation pressure $p_s(T_s)$.
- Next to each film lies a kinetic layer. The two layers do not overlap, and between them the vapour obeys the fluid equations with Fourier conduction, conductivity $\kappa$.
- $v_0=\sqrt{2kT_0/m}$. The normal $n$ points from film into vapour, $u_n$ is the velocity along it, and $w_n=u_n/v_0$.
- Vapour values "at the film" are fluid values extrapolated through the layer to the surface.

Define a conduction length and a scaled gradient:

$$\Lambda=\frac{4\kappa T_0}{5p_0v_0},\qquad G_n=\Lambda\,\frac{d\ln T}{dn},$$

with $p_0=p_s(T_0)$.

## 2. Distribution outside the layer

Measure velocities in $v_0$: normal component $\xi$, transverse magnitude $\rho$, $c^2=\xi^2+\rho^2$. Write $f=f_s(1+\varphi)$, where $f_s\propto e^{-c^2}$ is the saturated Maxwellian of the film.

Let the vapour have density $n_s(1+\nu)$, temperature $T_s(1+\tau)$ and drift $w_n$. Expanding its Maxwellian to first order and adding a heat-flux term of amplitude $q$ gives

$$\varphi_\infty=\nu+2w_n\xi+\tau\left(c^2-\tfrac32\right)+q\,\xi\left(c^2-\tfrac52\right).$$

This form of the heat-flux term is a premise. It carries no particle flux, because the Maxwellian average of $\xi^2(c^2-\frac52)$ vanishes. Its heat flux is

$$p_0v_0\,q\left\langle\xi^2\left(c^2-\tfrac52\right)^2\right\rangle=\tfrac54\,p_0v_0\,q .$$

Equating this to $-\kappa\,dT/dn$ gives $q=-G_n$.

## 3. Closure and balances

At the film surface:

- outgoing atoms ($\xi>0$): $\varphi=0$, by the emission premise;
- returning atoms ($\xi<0$): $\varphi=\varphi_\infty+\chi$. This is the **closure**: returning atoms have the outer distribution up to one common factor $1+\chi$.

The layer is steady, so the fluxes of particles, normal momentum and energy are equal on its two sides. With $\psi=\xi,\ \xi^2,\ \xi c^2$ in turn,

$$\int_{\xi<0}\psi(\varphi_\infty+\chi)f_s=\int_{\text{all}}\psi\varphi_\infty f_s
\;\Rightarrow\;
\int_{\xi>0}\psi\varphi_\infty f_s=\chi\int_{\xi<0}\psi f_s .$$

The integrals follow from

$$J_k=\frac1{\sqrt\pi}\int_0^\infty\xi^ke^{-\xi^2}d\xi,\qquad J_k=\frac{k-1}2J_{k-2}\quad(k\ge2),$$

so $J_1=J_3=\frac1{2\sqrt\pi}$, $J_5=\frac1{\sqrt\pi}$, $J_2=\frac14$, $J_4=\frac38$, $J_6=\frac{15}{16}$. The transverse averages are $\langle\rho^2\rangle=1$ and $\langle\rho^4\rangle=2$.

Half-range integrals over $\xi>0$, by factor in $\varphi_\infty$:

| $\psi$ | $1$ | $2\xi$ | $c^2-\frac32$ | $\xi(c^2-\frac52)$ |
|---|---|---|---|---|
| $\xi$ | $J_1=\frac1{2\sqrt\pi}$ | $2J_2=\frac12$ | $J_3-\frac12J_1=\frac1{4\sqrt\pi}$ | $J_4-\frac32J_2=0$ |
| $\xi^2$ | $J_2=\frac14$ | $2J_3=\frac1{\sqrt\pi}$ | $J_4-\frac12J_2=\frac14$ | $J_5-\frac32J_3=\frac1{4\sqrt\pi}$ |
| $\xi c^2$ | $J_3+J_1=\frac1{\sqrt\pi}$ | $2(J_4+J_2)=\frac54$ | $J_5+\frac12J_3+\frac12J_1=\frac3{2\sqrt\pi}$ | $J_6-\frac12J_4-\frac12J_2=\frac58$ |

On the right side, $\psi$ is odd in $\xi$ for particles and energy, even for momentum. Dividing each row by its first entry:

$$\begin{aligned}
\text{particles:}\quad &\nu+\sqrt\pi\,w_n+\tfrac12\tau=-\chi\\
\text{momentum:}\quad &\nu+\tfrac4{\sqrt\pi}w_n+\tau+\tfrac1{\sqrt\pi}q=\chi\\
\text{energy:}\quad &\nu+\tfrac{5\sqrt\pi}4w_n+\tfrac32\tau+\tfrac{5\sqrt\pi}8q=-\chi
\end{aligned}$$

## 4. Jump relations

**Temperature.** Energy minus particles:

$$\tau=-\frac{\sqrt\pi}4w_n-\frac{5\sqrt\pi}8q .$$

**Pressure.** Particles plus momentum eliminates $\chi$:

$$2\nu+\left(\sqrt\pi+\frac4{\sqrt\pi}\right)w_n+\frac32\tau+\frac q{\sqrt\pi}=0 .$$

For an ideal gas the relative pressure jump is $\nu+\tau$. Hence

$$\nu+\tau=\frac\tau4-\left(\frac{\sqrt\pi}2+\frac2{\sqrt\pi}\right)w_n-\frac q{2\sqrt\pi}.$$

Insert $\tau$ and $q=-G_n$:

$$\boxed{\frac{p-p_s}{p_s}=-a_pw_n+h_pG_n,\qquad\frac{T-T_s}{T_s}=-a_Tw_n+h_TG_n}$$

| Coefficient | Closed form | Value |
|---|---|---|
| $a_p$ | $\frac{9\sqrt\pi}{16}+\frac2{\sqrt\pi}$ | 2.13 |
| $a_T$ | $\frac{\sqrt\pi}4$ | 0.443 |
| $h_p$ | $\frac{5\sqrt\pi}{32}+\frac1{2\sqrt\pi}$ | 0.559 |
| $h_T$ | $\frac{5\sqrt\pi}8$ | 1.11 |

Evaporation ($w_n>0$) lowers both vapour pressure and vapour temperature at the film; condensation ($w_n<0$) raises both.

## 5. Bulk vapour

Let $u>0$ point from hot to cold, $w=u/v_0$, $G=\Lambda\,d\ln T/dx$.

- **Mass:** $\rho u$ is constant. Density varies at first order and $u$ is itself first order, so $u$ is uniform to first order.
- **Momentum:** inertia is second order, and viscous stress vanishes for uniform $u$. So $p$ is uniform.
- **Energy:** $\rho uc_pT'=\kappa T''$, with $c_p=5k/(2m)$. The ratio of convection to conduction across the gap is
$$\frac{\rho uc_pd}{\kappa}=\frac{2wd}\Lambda .$$
At fixed $d/\Lambda$ it is first order, so the left side is second order. Then $T''=0$: the profile is linear and $G$ is uniform.

## 6. Joining the two films

**Saturation pressures.** For an ideal vapour and negligible condensed volume (premise), Clausius–Clapeyron reads $d\ln p_s/dT=L/(kT^2)$. With $\beta=L/(kT_0)$, the films have $p_s=p_0(1\pm\beta\theta/2)$.

**Signs.** At the hot film $w_n=w$, $G_n=G$. At the cold film the normal is reversed: $w_n=-w$, $G_n=-G$.

**Equal pressure at both ends:**

$$\frac{\beta\theta}2-a_pw+h_pG=-\frac{\beta\theta}2+a_pw-h_pG
\;\Rightarrow\;w=\frac{\beta\theta+2h_pG}{2a_p}.$$

**Temperature.** Let $T_H$ and $T_C$ be the vapour temperatures at the hot and cold film:

$$\frac{T_H}{T_0}=1+\frac\theta2-a_Tw+h_TG,\qquad\frac{T_C}{T_0}=1-\frac\theta2+a_Tw-h_TG .$$

The linear profile requires $T_C-T_H=T_0Gd/\Lambda$. Therefore

$$G\left(\frac d\Lambda+2h_T\right)=-\theta+2a_Tw .$$

Insert $w$ and collect $G$:

$$\boxed{G=\theta\,\frac{\beta/\beta^*-1}{d/\Lambda+2\left(h_T-a_Th_p/a_p\right)},\qquad\beta^*=\frac{a_p}{a_T}=\frac94+\frac8\pi}$$

**Sign.** The closed forms show $h_T>a_T$ and $a_p>h_p$ term by term. So $h_T>a_Th_p/a_p$ and the denominator is positive. The sign of $G$ is that of $\beta-\beta^*$:

- $\beta<\beta^*$: vapour cools from hot to cold film.
- $\beta=\beta^*$: vapour is isothermal, whatever $d/\Lambda$.
- $\beta>\beta^*$: vapour warms from hot to cold film. **The gradient is inverted.**

**Mechanism.** The flow is driven by the saturation-pressure difference, proportional to $\beta\theta$. The flow cools vapour at the hot film and warms it at the cold film. Above $\beta^*$ these two shifts together exceed the film temperature difference.

**Other coefficients.** The algebra of this section uses $a_p$ and $a_T$ as symbols, so the threshold is their ratio for any linear jump relations of this form with a positive denominator. Taking the pair 2.13 and 0.447 as premises in place of the closure gives $\beta^*=$ 4.77. To two figures both thresholds are 4.8.

**Size.** With $\Delta T=\theta T_0$,

$$\frac{T_C-T_H}{\Delta T}=\frac{\beta/\beta^*-1}{1+2(h_T-a_Th_p/a_p)\Lambda/d}.$$

For $d/\Lambda\to\infty$ this tends to $\beta/\beta^*-1$. The vapour temperatures lie symmetrically about $T_0$. So when the ratio exceeds 1, vapour at the cold film is hotter than the hot film, and vapour at the hot film is colder than the cold film.

## 7. Illustration: close-spaced sublimation of zinc

A model zinc vapour, monatomic with $m=$ 65.38 amu, fills a gap of 10 mm between source and substrate film. The mean temperature is 680 K and the films differ by 1 K. Assumed model parameters: $L=$ 1.25 eV per atom, $p_0=$ 15 Pa, $\kappa=$ 0.012 W/(m K). The premises of section 1 are imposed on the model.

1. **Criterion.** $\beta=$ 21.3, above $\beta^*=$ 4.80. At this temperature the threshold corresponds to a latent heat of 0.281 eV. The gradient is inverted.
2. **Scales.** $v_0=$ 416 m/s and $\Lambda=$ 1.05 mm, so $d/\Lambda=$ 9.56.
3. **Flow.** $w=$ 0.00750, hence $u=$ 3.12 m/s towards the substrate. The convection ratio $2wd/\Lambda$ is 0.143.
4. **Temperatures** along the path:

| Place | Temperature (K) |
|---|---|
| source film | 680.50 |
| vapour at source | 678.57 |
| vapour at substrate | 681.43 |
| substrate film | 679.50 |

The vapour warms by 2.86 K towards the colder film, a gradient of 0.286 K/mm.

5. **Energy.** Conduction in the vapour carries 3.43 W/m² from the substrate side back to the source side. The atom flux $p_0u/(kT_0)$ carries latent heat $\beta p_0u=$ 997 W/m² forward. The sum of these two fluxes runs from the hot film to the cold film, although the vapour temperature rises in that direction.